# Mean and Half-Decay Times of a Stretched-Exponential Relaxation: a program that tests the result

```python
# Result under test: for phi(t) = exp(-(t/T)**0.5) the mean relaxation time
# (area under phi) is 2 T, and the half-decay time is (ln 2)**2 T = 0.48 T.
# phi: fraction of the disturbance left; T: time constant; beta: exponent.
# Times inside the program are in units of T unless a name ends in _s.
# Example: recovery of the threshold voltage of an amorphous In-Ga-Zn-O
# transistor after negative bias illumination stress (rough typical inputs).
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import ndtri
from scipy.stats import norm


def phi(t, beta=0.5):
    return mp.exp(-mp.power(t, beta))


def area(func, low, high):
    inner = [p for p in (1, 10, 100, 1000) if low < p < high]
    return float(mp.quad(func, [low] + inner + [high]))


def crossing(func, level):
    return brentq(lambda t: float(func(t)) - level, 0.0, 50.0, xtol=1e-13)


FAR = 4000  # phi is below 1e-17 here for every exponent used
ln2 = np.log(2.0)

# Mean and half-decay time from their definitions
mean = area(phi, 0, FAR)
half = crossing(phi, 0.5)
assert abs(mean - 2) < 1e-9
assert abs(half - ln2**2) < 1e-9

# Mean release time: sum of time times the fraction released in each interval
grid = np.linspace(0, 60, 60001)**2
left = np.exp(-np.sqrt(grid))
mean_release = np.sum(0.5*(grid[1:] + grid[:-1])*(left[:-1] - left[1:]))
assert abs(mean_release - 2) < 1e-5


# Area collected up to a finite time
def partial_area(x):
    return 2*(1 - (1 + np.sqrt(x))*np.exp(-np.sqrt(x)))


for x in (half, 1.0, 2.0, 50.0):
    assert abs(area(phi, 0, x) - partial_area(x)) < 1e-9
share_at_half = area(phi, 0, half)/mean
window99 = brentq(lambda x: partial_area(x) - 1.98, 1, 200)
assert abs(area(phi, 0, window99)/mean - 0.99) < 1e-9

# Population of traps, each emptying exponentially with tau = 2 z**2
number = 100000
z = ndtri((np.arange(number) + 0.5)/number)
tau = 2*z**2


def population_left(t):
    return np.mean(np.exp(-t/tau))


for t in (0.01, 0.3, 2.0, 10.0):
    assert abs(population_left(t) - float(phi(t))) < 1e-4
assert abs(tau.mean() - 2) < 2e-3  # finite sample cuts the far tail
assert abs(crossing(population_left, 0.5) - ln2**2) < 1e-3
slow = tau > 2
slow_fraction = slow.mean()
slow_share = tau[slow].sum()/tau.sum()
assert abs(slow_fraction - 2*norm.sf(1)) < 1e-3
assert abs(slow_share - 2*norm.sf(1) - 2*norm.pdf(1)) < 1e-3

# Other exponents
other = {}
for beta in (0.45, 0.55):
    m = area(lambda t: phi(t, beta), 0, FAR)
    h = crossing(lambda t: phi(t, beta), 0.5)
    assert abs(m - float(mp.gamma(1 + 1/beta))) < 1e-8
    assert abs(h - ln2**(1/beta)) < 1e-9
    other[beta] = (m, h)

# Example inputs
T_s = 1.0e4
shift_V = -2.0
temperature = 300.0
warming = 10.0
activation_eV = 0.8
thickness_nm = 100.0
escape_nm = 1.0
delay_s = 10.0
remainder = 0.05
window = 50.0

# Late first reading
y = delay_s/T_s
lost = 1 - float(phi(y))
half_late = crossing(phi, 0.5*float(phi(y))) - y
mean_late = area(phi, y, FAR)/float(phi(y))
assert abs(half_late - ((ln2 + np.sqrt(y))**2 - y)) < 1e-9
assert abs(mean_late - 2*(1 + np.sqrt(y))) < 1e-8


# Permanent remainder
def with_remainder(t):
    return remainder + (1 - remainder)*phi(t)


half_rem = crossing(with_remainder, 0.5)
assert abs(half_rem - np.log((1 - remainder)/(0.5 - remainder))**2) < 1e-9
area_rem = area(with_remainder, 0, window)
area_rem_double = area(with_remainder, 0, 2*window)
assert area_rem_double - area_rem > 0.99*remainder*window

# Warming, with an Arrhenius time constant
k_eV = const.k/const.e
speedup = np.exp(activation_eV/k_eV
                 * (1/temperature - 1/(temperature + warming)))

# Field of the trapped charge
field_MV_cm = abs(shift_V)/(thickness_nm*1e-7)/1e6
field_energy_eV = abs(shift_V)*escape_nm/thickness_nm
kT_eV = k_eV*temperature
g = field_energy_eV/kT_eV
half_field = area(lambda s: mp.exp(-g*phi(s)), 0, half)
mean_field = area(lambda s: phi(s)*mp.exp(-g*phi(s)), 0, FAR)


# Same effect followed in real time with the trap population
def rates(t, state):
    remaining = population_left(state[0])
    return [np.exp(g*remaining), remaining]


def half_event(t, state):
    return population_left(state[0]) - 0.5


run = solve_ivp(rates, (0, 1000), [0.0, 0.0], events=half_event,
                rtol=1e-6, atol=1e-8)
assert run.success and len(run.t_events[0]) == 1
assert abs(run.t_events[0][0] - half_field) < 2e-3
assert abs(run.y[1, -1] - mean_field) < 5e-3

hour = const.hour
print(f"Mean relaxation time / T: {mean:.6f}")
print(f"Mean release time from explicit sum / T: {mean_release:.5f}")
print(f"Half-decay time / T: {half:.6f}")
print(f"Mean / half-decay time, exponent 0.5: {mean/half:.3f}")
print(f"Mean / half-decay time, simple exponential: {1/ln2:.3f}")
print(f"Share of area collected by half-decay time: {share_at_half:.4f}")
print(f"Time for 99 percent of the area / T: {window99:.2f}")
print(f"Trap population, mean tau / T: {tau.mean():.4f}")
print(f"Fraction of traps with tau > 2T: {slow_fraction:.4f}")
print(f"Share of mean tau carried by them: {slow_share:.4f}")
print("-- Example: inputs (rough typical values)")
print(f"Time constant T: {T_s:.0f} s")
print(f"Initial threshold shift: {shift_V:.2f} V")
print(f"Temperature: {temperature:.0f} K")
print(f"Activation energy: {activation_eV:.2f} eV")
print(f"Gate insulator thickness: {thickness_nm:.0f} nm")
print("-- Example: results")
print(f"Mean relaxation time: {mean*T_s:.0f} s = {mean*T_s/hour:.2f} h")
print(f"Half-decay time: {half*T_s:.0f} s = {half*T_s/hour:.2f} h")
print(f"Wrong half-decay time, exponential with 2T: {2*ln2*T_s:.0f} s")
for t in (half, 1.0, 2.0, 10.0):
    print(f"Shift left at {t*T_s:.0f} s: {shift_V*float(phi(t)):.3f} V")
print(f"Time for 99 percent of the area: {window99*T_s/const.day:.2f} days")
print("-- Neglected effects")
print(f"Delay of first reading: {delay_s:.0f} s")
print(f"Fraction of shift lost before it: {lost:.4f}")
print(f"Half-decay time from first reading: {half_late*T_s:.0f} s")
print(f"Mean remaining time from first reading: {mean_late*T_s:.0f} s")
for beta, (m, h) in other.items():
    print(f"Exponent {beta:.2f}: mean {m*T_s:.0f} s, half {h*T_s:.0f} s")
print(f"Permanent remainder, fraction: {remainder:.2f}")
print(f"Half-decay time with remainder: {half_rem*T_s:.0f} s")
print(f"Area with remainder, up to {window:.0f} T: {area_rem*T_s:.0f} s")
print(f"Area with remainder, up to {2*window:.0f} T: "
      f"{area_rem_double*T_s:.0f} s")
print(f"Warming: {warming:.0f} K")
print(f"Factor by which warming shortens both times: {speedup:.2f}")
print(f"Assumed field, shift / thickness: {field_MV_cm:.2f} MV/cm")
print(f"Assumed escape distance: {escape_nm:.1f} nm")
print(f"Field energy over that distance: {field_energy_eV:.4f} eV")
print(f"Thermal energy kT: {kT_eV:.4f} eV")
print(f"Their ratio g: {g:.3f}")
print(f"Initial speed-up by the field: {np.exp(g):.2f}")
print(f"Half-decay time with field effect: {half_field*T_s:.0f} s")
print(f"Mean relaxation time with field effect: {mean_field*T_s:.0f} s")
print(f"Mean / half-decay time with field: {mean_field/half_field:.2f}")
print("tests ok")
```

It prints:

```
Mean relaxation time / T: 2.000000
Mean release time from explicit sum / T: 2.00000
Half-decay time / T: 0.480453
Mean / half-decay time, exponent 0.5: 4.163
Mean / half-decay time, simple exponential: 1.443
Share of area collected by half-decay time: 0.1534
Time for 99 percent of the area / T: 44.07
Trap population, mean tau / T: 2.0000
Fraction of traps with tau > 2T: 0.3173
Share of mean tau carried by them: 0.8013
-- Example: inputs (rough typical values)
Time constant T: 10000 s
Initial threshold shift: -2.00 V
Temperature: 300 K
Activation energy: 0.80 eV
Gate insulator thickness: 100 nm
-- Example: results
Mean relaxation time: 20000 s = 5.56 h
Half-decay time: 4805 s = 1.33 h
Wrong half-decay time, exponential with 2T: 13863 s
Shift left at 4805 s: -1.000 V
Shift left at 10000 s: -0.736 V
Shift left at 20000 s: -0.486 V
Shift left at 100000 s: -0.085 V
Time for 99 percent of the area: 5.10 days
-- Neglected effects
Delay of first reading: 10 s
Fraction of shift lost before it: 0.0311
Half-decay time from first reading: 5243 s
Mean remaining time from first reading: 20632 s
Exponent 0.45: mean 24786 s, half 4429 s
Exponent 0.55: mean 17024 s, half 5136 s
Permanent remainder, fraction: 0.05
Half-decay time with remainder: 5583 s
Area with remainder, up to 50 T: 43870 s
Area with remainder, up to 100 T: 68991 s
Warming: 10 K
Factor by which warming shortens both times: 2.71
Assumed field, shift / thickness: 0.20 MV/cm
Assumed escape distance: 1.0 nm
Field energy over that distance: 0.0200 eV
Thermal energy kT: 0.0259 eV
Their ratio g: 0.774
Initial speed-up by the field: 2.17
Half-decay time with field effect: 2942 s
Mean relaxation time with field effect: 16711 s
Mean / half-decay time with field: 5.68
tests ok
```
